# Area fraction of low-barrier patches carrying half the thermionic contact current: a numerical check

```python
# Result under test: low-barrier patches carry half the thermionic current
# when their area fraction is f = 1/(1 + exp(Delta/kT)).
# Phi: main barrier (eV); Delta: patch lowering (eV); kT: thermal energy (eV).
# F: depletion field (V/nm); W: depletion width (nm); R: patch radius (nm).
# eps_in, eps_out: dielectric constants along and normal to the layers.
# Model: parallel emission with equal prefactors. Later parts size omissions
# one at a time: the small-patch and resistance estimates are thermionic only,
# without tunnelling or image force. The small-patch estimate is also classical
# and takes a straight-line depletion profile, so its fractions are only rough.
# The contact resistances, transfer length and voltage ratio hold near zero bias.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.optimize import brentq, minimize_scalar

q, hbar, m0 = const.e, const.hbar, const.m_e
eps0, kB = const.epsilon_0, const.k
T, Phi, Delta = 300.0, 0.6, 0.3
mass_ratio = 0.5
eps_in, eps_out = 14.0, 7.0
donors_cm3, fermi_gap = 1e18, 0.1
film_nm, mobility = 40.0, 50.0
pad_um, patch_R = 100.0, 100.0
mass = mass_ratio * m0


def thermal(temp):
    return kB * temp / q


def half_fraction(lowering, temp):
    return 1 / (1 + np.exp(lowering / thermal(temp)))


kT = thermal(T)
fraction = half_fraction(Delta, T)

# Emission from its definition: integrate velocity times Fermi occupation.
nodes, weights = np.polynomial.legendre.leggauss(100)
p = 3.5 * (nodes + 1)
wp = 3.5 * weights
P, V = np.meshgrid(p, p, indexing="ij")
WW = np.outer(wp, wp)


def emission(barrier, temp):
    k0 = np.sqrt(2 * mass * kB * temp) / hbar
    occupation = 1 / (1 + np.exp(barrier / thermal(temp) + P**2 + V**2))
    integral = np.sum(WW * P * V * occupation)
    return q * hbar * k0**4 / (2 * np.pi**2 * mass) * integral


def line_emission(barrier, temp):
    k0 = np.sqrt(2 * mass * kB * temp) / hbar
    occupation = 1 / (1 + np.exp(barrier / thermal(temp) + P**2 + V**2))
    integral = 2 * np.sum(WW * V * occupation)
    return q * hbar * k0**3 / (2 * np.pi**2 * mass) * integral


richardson = q * mass * kB**2 / (2 * np.pi**2 * hbar**3)
J_main = richardson * T**2 * np.exp(-Phi / kT)
J_patch = richardson * T**2 * np.exp(-(Phi - Delta) / kT)
assert abs(emission(Phi, T) / J_main - 1) < 1e-6
# Fermi statistics differ slightly from the exponential at the low barrier.
assert abs(emission(Phi - Delta, T) / J_patch - 1) < 1e-4
for flux in (emission, line_emission):
    high, low = flux(Phi, T), flux(Phi - Delta, T)
    root = brentq(lambda x: x * low / (x * low + (1 - x) * high) - 0.5,
                  0, 1, xtol=1e-16)
    assert abs(root / fraction - 1) < 1e-4


def log_total(temp):
    total = ((1 - fraction) * emission(Phi, temp)
             + fraction * emission(Phi - Delta, temp))
    return np.log(total / temp**2)


dT = 0.1
apparent = -(log_total(T + dT) - log_total(T - dT)) / (
    1 / thermal(T + dT) - 1 / thermal(T - dT))
assert abs(apparent - (Phi - Delta / 2)) < 1e-4
total_ratio = ((1 - fraction) * J_main + fraction * J_patch) / J_main
assert abs(total_ratio - 2) < 1e-4

# Depletion in the surroundings and in a wide patch.
N = donors_cm3 * 1e6
bend_main = Phi - fermi_gap
bend_patch = bend_main - Delta


def depletion(bending):
    width = np.sqrt(2 * eps0 * eps_out * bending / (q * N)) * 1e9
    return width, 2 * bending / width


W_main, F_main = depletion(bend_main)
W_patch, F_patch = depletion(bend_patch)
assert W_main < film_nm

# Potential of a disc held at unit potential in an otherwise zero plane.
stretch = np.sqrt(eps_in / eps_out)
angles = (np.arange(4000) + 0.5) * 2 * np.pi / 4000


def disc_potential(r, scaled_z, radius):
    edge = -r * np.cos(angles) + np.sqrt(radius**2 - (r * np.sin(angles))**2)
    z = np.atleast_1d(scaled_z)[:, None]
    return np.mean(1 - z / np.sqrt(z**2 + edge**2), axis=1)


def disc_direct(r, z, radius):
    value, _ = dblquad(
        lambda angle, rho: rho / (z*z + r*r + rho*rho
                                  - 2*r*rho*np.cos(angle))**1.5,
        0, radius, 0, 2 * np.pi)
    return z * value / (2 * np.pi)


for r in (0.0, 4.0):
    assert abs(disc_potential(r, 5.0, 10.0)[0]
               - disc_direct(r, 5.0, 10.0)) < 1e-6
assert abs(disc_direct(0, 5, 10) - (1 - 5 / np.sqrt(125))) < 1e-7

R_critical = stretch * Delta / F_main


def saddle_lowering(radius):
    u = (radius / R_critical)**(2 / 3)
    return Delta * (1 - (1 - u)**1.5)


for radius in (1.0, 3.0):
    def lowering_on_axis(z):
        s = stretch * z
        return F_main * z + Delta * (1 - s / np.sqrt(s*s + radius**2))
    found = minimize_scalar(lowering_on_axis, bounds=(0, R_critical),
                            method="bounded", options={"xatol": 1e-9})
    assert abs(found.fun - saddle_lowering(radius)) < 1e-7
z_test = np.linspace(0, W_main, 4001)
for scale, pinched in ((0.95, True), (1.05, False)):
    potential = disc_potential(0, stretch * z_test, scale * R_critical)
    energy = -F_main * z_test - Delta * potential
    assert (np.argmax(energy) > 0) == pinched

# Edge loss, using the weaker patch field to avoid understating the loss.
r_nodes, r_weights = np.polynomial.legendre.leggauss(160)
z_grid = np.r_[0, np.geomspace(1e-3, W_main, 100)]
efficiency = 0.0
for node, weight in zip(r_nodes, r_weights):
    r = patch_R * (node + 1) / 2
    energy = -F_patch * z_grid - Delta * disc_potential(
        r, stretch * z_grid, patch_R)
    excess = np.max(energy) + Delta
    efficiency += weight * r / patch_R * np.exp(-excess / kT)
assert 0.85 < efficiency < 1

# Image-force lowering for displacement normal to the layers.
coulomb = q / (4 * np.pi * eps0) * 1e9
charge_norm = 1 / (4 * np.pi * eps_in * np.sqrt(eps_out))
gauss_flux = 2 * np.pi * charge_norm * quad(
    lambda c: ((1-c*c)/eps_in + c*c/eps_out)**-1.5, -1, 1)[0]
assert abs(gauss_flux - 1) < 1e-9


def image_lowering(field):
    return np.sqrt(coulomb * field / eps_in)


for bending, width, field in ((bend_main, W_main, F_main),
                              (bend_patch, W_patch, F_patch)):
    peak = minimize_scalar(
        lambda z: -(bending*(1-z/width)**2 - coulomb/(4*eps_in*z)),
        bounds=(0.05, width / 2), method="bounded")
    exact_lowering = bending + peak.fun
    # The formula replaces the curved depletion profile by a straight line.
    assert abs(exact_lowering / image_lowering(field) - 1) < 0.05
image_main, image_patch = image_lowering(F_main), image_lowering(F_patch)
image_difference = image_main - image_patch
fraction_image = half_fraction(Delta - image_difference, T)

# WKB tunnelling through the parabolic depletion barrier, with full transmission
# above its top and the same mass along and normal to the layers. Reflection at
# the metal can lower both factors severalfold, so they are only rough.
E00 = hbar / 2 * np.sqrt(N / (mass * eps0 * eps_out))


def wkb_exponent(E, bending):
    root = np.sqrt(bending - E)
    logarithm = np.log((np.sqrt(bending) + root) / np.sqrt(E))
    return (np.sqrt(bending) * root - E * logarithm) / E00


for bending, width in ((bend_main, W_main), (bend_patch, W_patch)):
    E = 0.6 * bending
    end = width * (1 - np.sqrt(E / bending))
    direct = quad(lambda z: 2 * np.sqrt(max(0, 2 * mass * q * (
        bending * (1 - z / width)**2 - E))) / hbar * 1e-9, 0, end)[0]
    assert abs(direct / wkb_exponent(E, bending) - 1) < 1e-5


def tunnel_factor(bending):
    integrand = lambda E: np.exp(
        (bending - E) / kT - wkb_exponent(E, bending)) / kT
    return 1 + quad(integrand, 1e-12, bending, limit=200)[0]


M_main, M_patch = tunnel_factor(bend_main), tunnel_factor(bend_patch)
fraction_tunnel = 1 / (1 + np.exp(Delta / kT) * M_patch / M_main)
fraction_both = 1 / (1 + np.exp((Delta - image_difference) / kT)
                     * M_patch / M_main)

# Voltage drops in the undepleted part of the film.
sheet = 1 / (q * donors_cm3 * (film_nm - W_main) * 1e-7 * mobility)
patch_area = np.pi * patch_R**2
patch_resistance = kT / (J_patch * patch_area * 1e-18)
spreading = sheet / (2 * np.pi) * np.log(pad_um * 500 / patch_R)
contact_resistivity = kT / (2 * J_main) * 1e4
transfer_um = np.sqrt(contact_resistivity / sheet) * 1e4
edge_ratio = 1 / np.cosh(pad_um / transfer_um)
cells = 500
dx = pad_um * 1e-4 / cells
link, leak = 1 / (sheet * dx), dx / contact_resistivity
ladder = np.diag(np.full(cells, 2 * link + leak))
ladder[0, 0] -= link
ladder[-1, -1] -= link
ladder -= np.diag(np.full(cells - 1, link), 1)
ladder -= np.diag(np.full(cells - 1, link), -1)
source = np.zeros(cells)
source[0] = 1
voltages = np.linalg.solve(ladder, source)
assert abs(voltages[-1] / voltages[0] / edge_ratio - 1) < 0.01

pad_area = (pad_um * 1000)**2
total_patch_area = fraction * pad_area
main_current = J_main * (1 - fraction) * pad_area * 1e-18
patch_current = J_patch * total_patch_area * 1e-18

print(f"Temperature: {T:.0f} K")
print(f"Main barrier: {Phi:.2f} eV")
print(f"Patch barrier: {Phi-Delta:.2f} eV")
print(f"Barrier difference: {Delta:.2f} eV")
print(f"Thermal energy: {kT:.6f} eV")
print(f"Delta/kT: {Delta/kT:.3f}")
print(f"Current-density ratio: {np.exp(Delta/kT):.4e}")
print(f"Half-current area fraction: {fraction:.4e}")
print(f"One part in: {1/fraction:.0f}")
for lowering in (0.25, 0.35):
    print(f"Fraction at {lowering:.2f} eV: {half_fraction(lowering,T):.3e}")
for temp in (250, 400):
    print(f"Fraction at {temp} K: {half_fraction(Delta,temp):.3e}")
print(f"Total/uniform current: {total_ratio:.4f}")
print(f"Apparent barrier from slope: {apparent:.4f} eV")
print(f"Effective mass: {mass_ratio:.2f} electron masses")
print(f"Richardson constant: {richardson*1e-4:.2f} A/(cm2 K2)")
print(f"Pad side: {pad_um:.0f} um")
print(f"Patch radius: {patch_R:.0f} nm")
print(f"Total patch area: {total_patch_area:.0f} nm2")
print(f"Equivalent patch count: {total_patch_area/patch_area:.2f}")
print(f"Main saturation current: {main_current*1e9:.2f} nA")
print(f"Patch saturation current: {patch_current*1e9:.2f} nA")
print(f"In-plane dielectric constant: {eps_in:.0f}")
print(f"Normal dielectric constant: {eps_out:.0f}")
print(f"Donor density: {donors_cm3:.1e} cm^-3")
print(f"Bulk band edge above Fermi level: {fermi_gap:.2f} eV")
print(f"Film thickness: {film_nm:.0f} nm")
print(f"Mobility: {mobility:.0f} cm2/Vs")
print(f"Main depletion width: {W_main:.2f} nm")
print(f"Main depletion field: {F_main*10:.3f} MV/cm")
print(f"Wide-patch depletion field: {F_patch*10:.3f} MV/cm")
print(f"Pinch-off radius: {R_critical:.2f} nm")
for radius in (1.0, 3.0):
    lowered = saddle_lowering(radius)
    print(f"Lowering for R={radius:.0f} nm: {lowered:.4f} eV")
    print(f"Needed fraction, R={radius:.0f} nm: {half_fraction(lowered,T):.3e}")
print(f"Wide-patch edge efficiency: {efficiency:.4f}")
print(f"Main image lowering: {image_main:.4f} eV")
print(f"Patch image lowering: {image_patch:.4f} eV")
print(f"Fraction with image force: {fraction_image:.3e}")
print(f"Tunnelling energy E00: {E00*1000:.2f} meV")
print(f"Main tunnelling factor: {M_main:.3f}")
print(f"Patch tunnelling factor: {M_patch:.3f}")
print(f"Fraction with tunnelling: {fraction_tunnel:.3e}")
print(f"Fraction if both simply multiply (too high): {fraction_both:.3e}")
print(f"Sheet resistance: {sheet/1000:.2f} kohm/square")
print(f"One-patch contact resistance: {patch_resistance/1e6:.3f} Mohm")
print(f"Spreading resistance: {spreading/1e6:.4f} Mohm")
print(f"Spreading/contact resistance: {spreading/patch_resistance:.4f}")
print(f"Transfer length: {transfer_um:.1f} um")
print(f"Far-edge/near-edge voltage: {edge_ratio:.4f}")
print("finished without a failed check")
```

Running it gives:

```
Temperature: 300 K
Main barrier: 0.60 eV
Patch barrier: 0.30 eV
Barrier difference: 0.30 eV
Thermal energy: 0.025852 eV
Delta/kT: 11.605
Current-density ratio: 1.0959e+05
Half-current area fraction: 9.1247e-06
One part in: 109593
Fraction at 0.25 eV: 6.312e-05
Fraction at 0.35 eV: 1.319e-06
Fraction at 250 K: 8.959e-07
Fraction at 400 K: 1.660e-04
Total/uniform current: 2.0000
Apparent barrier from slope: 0.4500 eV
Effective mass: 0.50 electron masses
Richardson constant: 60.09 A/(cm2 K2)
Pad side: 100 um
Patch radius: 100 nm
Total patch area: 91247 nm2
Equivalent patch count: 2.90
Main saturation current: 45.03 nA
Patch saturation current: 45.03 nA
In-plane dielectric constant: 14
Normal dielectric constant: 7
Donor density: 1.0e+18 cm^-3
Bulk band edge above Fermi level: 0.10 eV
Film thickness: 40 nm
Mobility: 50 cm2/Vs
Main depletion width: 19.67 nm
Main depletion field: 0.508 MV/cm
Wide-patch depletion field: 0.322 MV/cm
Pinch-off radius: 8.34 nm
Lowering for R=1 nm: 0.1024 eV
Needed fraction, R=1 nm: 1.866e-02
Lowering for R=3 nm: 0.1957 eV
Needed fraction, R=3 nm: 5.152e-04
Wide-patch edge efficiency: 0.9455
Main image lowering: 0.0723 eV
Patch image lowering: 0.0575 eV
Fraction with image force: 1.618e-05
Tunnelling energy E00: 9.92 meV
Main tunnelling factor: 12.985
Patch tunnelling factor: 4.948
Fraction with tunnelling: 2.395e-05
Fraction if both simply multiply (too high): 4.246e-05
Sheet resistance: 61.40 kohm/square
One-patch contact resistance: 1.668 Mohm
Spreading resistance: 0.0607 Mohm
Spreading/contact resistance: 0.0364
Transfer length: 216.2 um
Far-edge/near-edge voltage: 0.9018
finished without a failed check
```
